# Why the field crowds at a dielectric wedge, and when it diverges

**Question.** A dielectric body with a sharp straight edge lies in another dielectric, and a field is applied. Neither material conducts, and no free charge sits on the edge. Why should the field crowd there, when does the crowding become a divergence, and how large is the field at a real, slightly rounded edge?

## The mechanism: bound charge that cannot cancel

Let the wedge have relative permittivity $\varepsilon_1$ and full opening angle $2\alpha$, with $0<2\alpha<2\pi$. The surroundings have relative permittivity $\varepsilon_2$. Both media are linear and isotropic, and the field lies in the plane normal to the edge.

A field crossing a face leaves bound charge on it. Let $\mathbf n$ point from the wedge into the surroundings, let $\sigma$ be the bound charge per area, and let $\bar E_n$ be the normal field at the face due to everything except the local piece of charge. That piece adds $\pm\sigma/2\epsilon_0$ on its two sides. Continuity of the normal displacement then requires

$$\varepsilon_1\left(\bar E_n-\frac{\sigma}{2\epsilon_0}\right)=\varepsilon_2\left(\bar E_n+\frac{\sigma}{2\epsilon_0}\right).$$

Collecting terms gives

$$\frac{\sigma}{\epsilon_0}=2k\bar E_n,\qquad k=\frac{\varepsilon_1-\varepsilon_2}{\varepsilon_1+\varepsilon_2}.$$

The contrast $k$ lies between $-1$ and $1$.

Place the edge at the origin, with the wedge opening symmetrically about the positive $x$ axis, its bisector. Apply a uniform field $E_0$ along $+x$. The face normals are $(-\sin\alpha,\pm\cos\alpha)$, so to first order in $k$ both faces carry the same charge, $\sigma=-2k\epsilon_0E_0\sin\alpha$.

Now take a point at distance $r$ ahead of the edge, at $(-r,0)$. A strip of width $ds$ at distance $s$ along a face acts as a line charge. Its field component along $x$ is

$$dE_x=-\frac{\sigma\,ds}{2\pi\epsilon_0}\,\frac{r+s\cos\alpha}{r^2+s^2+2rs\cos\alpha}.$$

For $r\ll s$ the fraction becomes $\cos\alpha/s$. Every decade of $s$ between $r$ and the face length $L$ therefore contributes equally. Adding both faces gives

$$\Delta E_x\simeq 2\,\frac{2kE_0\sin\alpha\cos\alpha}{2\pi}\ln\frac Lr
=E_0\,\frac{k\sin2\alpha}{\pi}\ln\frac Lr .$$

This is the origin of the crowding. Strips near the edge are small but close, strips far away are large but distant, and all scales add with the same sign.

For a field $E_0$ along $y$, the faces carry opposite charges $\pm2k\epsilon_0E_0\cos\alpha$. Each face contributes $-\sin\alpha/s$ times its charge magnitude over $2\pi\epsilon_0$, and the sum is

$$\Delta E_y\simeq-E_0\,\frac{k\sin2\alpha}{\pi}\ln\frac Lr .$$

The same edge that strengthens a field along its bisector weakens a transverse one. For $k=0.01$ and an opening of 60°, integration over the face charges gives coefficients of $0.002757$ and $-0.002756$; the formula gives $\pm0.002757$.

The logarithm is only the first response, since the enhanced field polarizes the faces again. An ideal wedge has no length of its own, so its full response can be sought in powers of $r$. A small power contains the logarithm: $(L/r)^\delta\simeq1+\delta\ln(L/r)$. The angular problem supplies the power for any contrast.

## The formula: the angular Laplace problem

Write the potential as $\Phi=r^\nu f(\varphi)$, with $\varphi$ measured from the bisector. In each medium Laplace's equation becomes

$$r^{\nu-2}\left(f''+\nu^2f\right)=0 .$$

At each face $f$ and $\varepsilon f'$ must be continuous. The field scales as $r^{\nu-1}$ and the energy per length as $\int r^{2\nu-2}\,r\,dr$, which is finite at the edge for $\nu>0$. Negative powers are excluded. A constant potential, $\nu=0$, carries no field, and a logarithmic potential would need a line charge on the edge. A positive exponent below one thus gives an infinite field with finite energy.

The geometry is symmetric about the bisector, so modes are even or odd in $\varphi$. For $0\le\varphi\le\pi$ the even mode is

$$f=\cos\nu\varphi\ \ (\varphi<\alpha),\qquad f=A\cos\nu(\pi-\varphi)\ \ (\varphi>\alpha).$$

The outer form is smooth across $\varphi=\pi$. Matching at $\varphi=\alpha$ gives

$$\cos\nu\alpha=A\cos\nu(\pi-\alpha),$$
$$-\varepsilon_1\sin\nu\alpha=A\varepsilon_2\sin\nu(\pi-\alpha).$$

Eliminating $A$ leaves

$$\varepsilon_1\sin\nu\alpha\cos\nu(\pi-\alpha)+\varepsilon_2\cos\nu\alpha\sin\nu(\pi-\alpha)=0 .$$

The two arguments have sum $\nu\pi$ and difference $\nu(2\alpha-\pi)$. Turning products into sums and multiplying by two gives

$$(\varepsilon_1+\varepsilon_2)\sin\nu\pi+(\varepsilon_1-\varepsilon_2)\sin\nu(2\alpha-\pi)=0,$$

so that

$$\sin\nu\pi=k\sin\nu(\pi-2\alpha)\qquad\text{(even)}.$$

The odd mode has sines in place of cosines. Its matching conditions are $\sin\nu\alpha=A\sin\nu(\pi-\alpha)$ and $\varepsilon_1\cos\nu\alpha=-A\varepsilon_2\cos\nu(\pi-\alpha)$. Elimination gives the even condition with $\varepsilon_1$ and $\varepsilon_2$ exchanged, hence with $k$ replaced by $-k$:

$$\sin\nu\pi=-k\sin\nu(\pi-2\alpha)\qquad\text{(odd)}.$$

### When an exponent lies below one

Let $b=|\pi-2\alpha|$ and suppose $k\ne0$, $b\ne0$. For $0<\nu<1$ both $\sin\nu\pi$ and $\sin\nu b$ are positive. Only the parity whose right-hand side is positive can have a root there, and for it

$$\boxed{\sin\nu\pi=|k|\sin\nu b}$$

To count the roots, consider $g(\nu)=\sin\nu\pi/\sin\nu b$. Its logarithmic derivative is

$$\frac{g'}{g}=\frac1\nu\left[\pi\nu\cot\pi\nu-b\nu\cot b\nu\right].$$

The function $x\cot x$ decreases on $(0,\pi)$, because its derivative is $(\tfrac12\sin2x-x)/\sin^2x<0$. Since $b<\pi$, the bracket is negative. So $g$ falls steadily from $\pi/b>1$ to zero and meets $|k|<1$ once. At $\nu=\tfrac12$ it is still $1/\sin(b/2)>1$, so the root satisfies $\tfrac12<\nu<1$.

Every non-flat wedge with a finite, non-zero contrast therefore has one divergent mode. There is no threshold angle or permittivity ratio. What decides whether the field diverges is whether that mode is excited:

- If $k(\pi-2\alpha)>0$, as for a convex wedge of higher permittivity, the mode is even. A field component along the bisector drives it.
- If $k(\pi-2\alpha)<0$, as for a convex void in a solid, the mode is odd. A transverse component drives it.

In a symmetric arrangement with the wrong field direction, the amplitude is zero and the edge field does not diverge. For a flat face or equal permittivities, the lowest non-constant modes have $\nu=1$, a field that is uniform within each medium.

For small contrast, set $\nu=1-\delta$. Then $\sin\nu\pi=\sin\pi\delta\simeq\pi\delta$, while the right-hand side is $|k|\sin b=|k\sin2\alpha|$ to leading order. Hence $\delta\simeq|k\sin2\alpha|/\pi$, the coefficient found from the face charges. At $k=0.01$ and 60° the full root gives $\delta=0.002766$, above the first-order $0.002757$ by 0.3%.

### Which angle is worst?

Since $\sin\nu b\le1$, every root obeys $\sin\nu\pi\le|k|$. With $\nu>\tfrac12$, this means

$$\nu\ge\nu_{\min}=1-\frac{\arcsin|k|}{\pi}.$$

Equality requires $\nu_{\min}b=\pi/2$, so the convex opening of strongest divergence is

$$2\alpha_*=\pi-\frac{\pi}{2\nu_{\min}},$$

with a mirror solution at $2\pi-2\alpha_*$. For alumina in epoxy, with rough permittivities 10 and 4, $k=6/14=0.4286$. The optimum is $\nu_{\min}=0.859$ at 75°. The last column below is the limit $k\to1$, in which the root is $\nu=\pi/(\pi+b)$.

| Opening | $\nu$, $k=0.4286$ | $\nu$, conductor limit |
|---|---:|---:|
| 10° | 0.961 | 0.514 |
| 30° | 0.903 | 0.545 |
| 60° | 0.863 | 0.600 |
| 90° | 0.863 | 0.667 |
| 150° | 0.935 | 0.857 |

Sharpening a conductor keeps strengthening its singularity, but sharpening a dielectric eventually weakens it. As $2\alpha\to0$, $b\to\pi$, and a root staying below one would require $\sin\nu\pi=|k|\sin\nu\pi$, which is impossible for $|k|<1$. Thus $\nu\to1$: a very thin wedge of higher, but finite, permittivity has too little cross-section to redirect much flux.

### The right angle

For $2\alpha=\pi/2$, $b=\pi/2$. Writing $\sin\nu\pi=2\sin(\nu\pi/2)\cos(\nu\pi/2)$ and cancelling the non-zero sine gives

$$\nu=\frac2\pi\arccos\frac{|k|}{2}.$$

The other parity has $-|k|/2$ in the arccosine, so its exponent is $2-\nu$. Its field vanishes at the edge with the power by which the first one diverges.

The strength on the two sides follows from the same mode. Inside, the components are proportional to $\cos\nu\varphi$ and $\sin\nu\varphi$, so the magnitude $\nu r^{\nu-1}$ does not depend on angle. Outside it is $|A|$ times as large. For the even mode at 90°, put $x=\nu\pi/4$; then $\cos2x=k/2$ and

$$\frac1A=\frac{\cos3x}{\cos x}=2\cos2x-1=k-1 .$$

The outside-to-inside ratio is therefore $1/(1-k)$, or 1.75 for alumina in epoxy. For the divergent odd mode of a wedge with $k<0$, $\cos2x=-k/2$ and $1/A=\sin3x/\sin x=1+2\cos2x=1-k$, so the ratio is again $1/(1-k)$, now below one: inside an air void in epoxy the edge field is 1.6 times that outside. In both cases the medium of lower permittivity bears the larger field.

## The number: an angular alumina particle in epoxy

The wedge has no length scale, so the exponent alone cannot give a field. A whole body is needed. Take a long square rod of side $a=10\,000$ nm in epoxy, with an applied field of amplitude $E_0=0.05$ MV/cm along one diagonal. Two edges then see the field along their bisectors, and two see it transversely.

The right-angle formula gives $\nu=0.8625$. Solving the relation $\sigma/\epsilon_0=2k\bar E_n$ numerically over all four faces gives, ahead of a crowding edge,

$$E(r)\simeq C E_0\left(\frac ra\right)^{\nu-1},\qquad C=0.958 .$$

At $r=10$ nm,

$$E=0.958\times0.05\times(10^{-3})^{-0.1375}=0.124\ \text{MV/cm}.$$

The whole-rod solution also gives 0.124 MV/cm. At 1000 nm it gives 0.0663 against 0.0657 MV/cm from the power law, so the leading term is still good to about 1% at a tenth of the side. The local power measured on the rod is $1-\nu=0.1375$, as the angular problem predicts. At a transverse edge the field 10 nm away is only 0.020 MV/cm, below the applied value.

A real edge is rounded. If its radius $\rho$ is much smaller than $a$, the rounded region sees the sharp-edge field as its distant field and has $\rho$ as its only length. The peak must therefore scale as $E_0(\rho/a)^{\nu-1}$. For $\rho=10$ nm the rod solution gives a peak of $3.40E_0=0.170$ MV/cm. Reducing the radius to 1 nm raises the factor to 4.67. The ratio, 1.37, equals $10^{0.1375}$. A circular rod of the same material has a peak factor of $1+k=1.43$.

A square air void in epoxy reverses the rule. It has $k=-3/5$ and $\nu=0.806$, and its transverse edges are the ones that crowd. The rod calculation with these permittivities gives 0.180 MV/cm in the epoxy 10 nm from such an edge. At the edges with the field along their bisectors, the field falls towards the edge as $r^{0.194}$, so its base-10 logarithm changes by $-0.194$ per decade of approach.

## How far this describes a real composite

Alumina-filled epoxy is used as high-voltage insulation. The permittivities, field and particle size here are rough typical values; the 10 nm edge radius is an assumption and will vary between powders. Several omitted effects can be sized.

**Anisotropy.** Alumina has different permittivities along and across its crystal axis, taken roughly as 11.5 and 9.5. With principal values $\varepsilon_x,\varepsilon_y$ along and across the bisector, the interior potential is the real part of $(x+i\sqrt{\varepsilon_x/\varepsilon_y}\,y)^\nu$, and $\sqrt{\varepsilon_x\varepsilon_y}$ times its imaginary part measures the flux. Matching both at the face gives

$$\sqrt{\varepsilon_x\varepsilon_y}\,\tan\nu\theta=-\varepsilon_2\tan\nu(\pi-\alpha),\qquad \tan\theta=\sqrt{\varepsilon_x/\varepsilon_y}\tan\alpha .$$

The exponent is 0.846 with the crystal axis along the bisector and 0.868 with it across. At $r/a=10^{-3}$ and fixed amplitude $C$, these differ in field by about 16%.

**Neighbouring particles.** For circular rods at volume fraction $p$, the inside field is $(1-k)E_m$, where $E_m$ is the mean field in the epoxy. Setting the volume average equal to $E_0$ gives $E_m=E_0/(1-pk)$. At 40% loading this estimate raises the mean field in the epoxy by a factor 1.21. The field at sharp edges that face each other can rise by more. It does not describe particles that nearly touch.

**Breakdown and conduction.** The 0.170 MV/cm peak is about 6% of 3 MV/cm, a rough breakdown field for thin epoxy samples. Millimetre-thick insulation fails at much lower applied fields, so this percentage is not a safety margin for a device. In this model the edge radius needed to reach breakdown would be about $10^{-8}$ nm, far below atomic size, where the continuum description has no meaning. At 360 K and 50 Hz, with a rough hot-epoxy conductivity of $10^{-12}$ S/m, conduction current is $9\times10^{-5}$ of displacement current. If that conductivity applies at the 0.05 MV/cm applied field, field-assisted release from traps, estimated by Poole–Frenkel barrier lowering with a high-frequency permittivity of 2.5, multiplies this by about 19 at the edge, to $1.7\times10^{-3}$. If it is instead a low-field value, the same estimate gives a factor of about 590 and a ratio of about 0.05. These factors are sensitive to the permittivity assumed: with 4 in place of 2.5 they fall to about 10 and 155. Tunnelling through a 1 eV triangular barrier at the peak field carries an exponent of about $-400$ and is negligible.

**Direct voltage.** The epoxy's own charge relaxation time is about 35 s for this conductivity. Interface charge on a circular alumina rod that conducts much less than the epoxy relaxes more slowly, in about 124 s. In the steady state, current rather than displacement is continuous, so for ohmic materials conductivities replace permittivities in $k$. If the filler is much the better insulator, $k\to-1$: the exponent at 90° approaches $2/3$, and crowding moves to the transverse edges. This changes the exponent more than the anisotropy does. It holds only if the epoxy stays ohmic. The Poole–Frenkel estimate above already raises the conductivity about 30-fold over its low-field value at the applied field, and more steeply near the edge. The exponent $2/3$ is therefore an ohmic limit, and field-dependent conduction would limit the crowding.

Three-dimensional particle corners, near contacts and interface layers are not included, and their effect is not estimated here. The numbers describe a long edge under alternating voltage, not the largest field anywhere in a composite. Further values are in the numerical output.

## Computed values

```
largest exponent error, formula vs finite elements: 5.5e-06
log rate, k=0.01, 60 deg: charges 0.002757, law 0.002757
log rate, transverse field, from charges: -0.002756
1-nu from root, k=0.01, 60 deg: 0.002766
permittivities filler, epoxy, air: 10.0, 4.0, 1.0
contrast k, alumina in epoxy: 0.4286
opening 10 deg: nu = 0.9608, conductor nu = 0.5143
opening 30 deg: nu = 0.9027, conductor nu = 0.5455
opening 60 deg: nu = 0.8632, conductor nu = 0.6000
opening 90 deg: nu = 0.8625, conductor nu = 0.6667
opening 120 deg: nu = 0.8883, conductor nu = 0.7500
opening 150 deg: nu = 0.9354, conductor nu = 0.8571
smallest nu at this k: 0.8590
most singular opening: 75.23 deg
90 deg, field along bisector: nu = 0.8625, 1-nu = 0.1375
  1-nu measured on whole rod: 0.1375
90 deg, field across bisector: nu = 1.1375
  1-nu measured on whole rod: -0.1375
outside/inside field ratio: law 1.7500, rod 1.7500
amplitude C in E = C E0 (r/a)^(nu-1): 0.9577
applied field E0: 0.05 MV/cm; side a: 10000 nm
r = 1 nm: rod 0.1699 MV/cm, power law 0.1699 MV/cm
r = 10 nm: rod 0.1238 MV/cm, power law 0.1238 MV/cm
r = 100 nm: rod 0.0902 MV/cm, power law 0.0902 MV/cm
r = 1000 nm: rod 0.0663 MV/cm, power law 0.0657 MV/cm
transverse edge, r = 10 nm: 0.0203 MV/cm
edge radius: 10 nm; peak field: 0.1702 MV/cm
peak/E0 at 10 nm radius: 3.404; at 1 nm: 4.671
1-nu from the two rounded peaks: 0.1375
circular rod peak/E0: 1.4286
air void: k = -0.6000, nu = 0.8060
  void 1-nu on rod, field across bisector: 0.1940
  void log-slope, field along bisector: -0.1940
  void transverse edge, r = 10 nm: 0.1803 MV/cm
alumina permittivity along c, across c: 11.5, 9.5
nu, c axis along / across bisector: 0.8461 / 0.8680
neighbours, 40% loading, mean-field factor: 1.207
rough epoxy breakdown field: 3.0 MV/cm
peak/breakdown: 0.0567
formal edge radius for breakdown: 8.6e-09 nm
temperature: 360 K; frequency: 50 Hz
rough hot epoxy conductivity: 1e-12 S/m
conduction/displacement current, bulk: 9.0e-05
trap-emission gain at edge (eps_opt 2.5): 18.6
conduction/displacement current, edge: 1.7e-03
epoxy charge relaxation time: 35.4 s
DC, insulating filler limit, 90 deg: nu = 0.6667
tunnelling exponent, 1.0 eV barrier at peak: 401
```
